**Geometric heat pumping at zero instantaneous bias**

Two baths share one temperature T at every instant, while a parameter p sets the coupling to the left bath. The heat pumped from left to right per slow cycle is the loop integral of Σ cᵢφᵢ dT, or equally the area integral of Σ cᵢ ∂φᵢ/∂p. Here cᵢ is the heat capacity of node i, and φᵢ is the fraction of heat released there that leaves to the left bath. For a germanium disc between helium gaps, the program asserts that the line and curvature integrals agree. It also asserts that half the difference between forward and reversed time integrations of the full nonlinear balance approaches them with an error of second order in frequency. Further assertions cover the free-molecular gas conductance, the near absence of pumping for a loop without area, the extra heat from a bias that vanishes only on average, and the general formula on a nonlinear three-node network. The output shows 59.65 J/m² per cycle from the geometric formula and 59.34 J/m² from half the forward–reversed difference at 0.1 Hz. By the linearised leakage formula, a steady bias of 0.28 K between the plates would leak as much heat as the pump carries.

## Program and output

```python
# RESULT UNDER TEST
# Two baths share one temperature T at every instant. Slow cycling of T and of
# a parameter p that sets the coupling to the left bath pumps the heat
#     Q_L = loop integral of (sum_i c_i phi_i) dT
#         = area integral of (sum_i c_i d phi_i/dp) dp dT
# from left to right per cycle.
# c_i: heat capacity of node i; phi_i: fraction of heat put into node i that
# leaves to the left bath. One node: phi = G_L/(G_L+G_R), G = conductance.
# Device: Ge disc between two plates across helium gaps (gas-gap heat switch).
# Areal quantities are per square metre of disc. theta is the cycle phase.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import root

k_B, sigma = sc.k, sc.sigma
TWO_PI = 2 * np.pi

# ---------- inputs (material values are rough typical ones) ----------
T_mean, T_amp = 300.0, 10.0            # K
p_mean, p_amp, p_right = 0.5, 0.4, 0.5  # Torr
freq = 0.1                             # Hz
gap, thick, radius = 10e-6, 5e-6, 2e-3  # m
accom, emis = 0.5, 0.1                 # accommodation, effective emissivity
T_gas = 300.0                          # K, gas reservoir
m_He = 4.0026 * sc.atomic_mass         # kg
debye_T, lattice = 370.0, 0.566e-9     # K, m (Ge)
k_Ge, k_He = 60.0, 0.15                # W/m/K
d_He = 0.22e-9                         # m, collision diameter
nit_t, nit_k, nit_c = 100e-9, 3.0, 2.0e6  # m, W/m/K, J/m3/K
nit_stress, ring = 1.0e9, 200e-6       # Pa, bare ring width in m

# ---------- heat capacity of the disc, Debye model ----------
atoms = 8 / lattice**3


def debye_capacity(T):
    f = lambda x: x**4 * np.exp(x) / np.expm1(x)**2
    return 9 * atoms * k_B * (T / debye_T)**3 * quad(f, 1e-9, debye_T / T)[0]


def debye_energy(T):
    f = lambda x: x**3 / np.expm1(x)
    return 9 * atoms * k_B * T * (T / debye_T)**3 * quad(f, 1e-9, debye_T / T)[0]


T_nodes = np.linspace(270, 330, 25)
cap_fit = np.polyfit((T_nodes - 300) / 30,
                     [thick * debye_capacity(T) for T in T_nodes], 6)


def capacity(T):
    return np.polyval(cap_fit, (T - 300) / 30)


T_lo, T_hi = T_mean - T_amp, T_mean + T_amp
energy_swing = thick * (debye_energy(T_hi) - debye_energy(T_lo))
assert abs(quad(capacity, T_lo, T_hi)[0] / energy_swing - 1) < 1e-7


# ---------- gas conductance ----------
def gas_g(p_torr, alpha=accom):
    flux = p_torr * sc.torr / np.sqrt(TWO_PI * m_He * k_B * T_gas)
    return 2 * k_B * flux * alpha / (2 - alpha)


# Kinetic test: velocity integrals and explicit repeated wall bounces.
v_th = np.sqrt(k_B * T_gas / m_He)
dens = p_right * sc.torr / (k_B * T_gas)
maxwell = lambda u: np.exp(-u * u / 2) / np.sqrt(TWO_PI)
num_flux = dens * v_th * quad(lambda u: u * maxwell(u), 0, 12)[0]
normal = quad(lambda u: u**3 * maxwell(u), 0, 12)[0]
normal /= quad(lambda u: u * maxwell(u), 0, 12)[0]
lateral = 2 * quad(lambda u: u * u * maxwell(u), -12, 12)[0]
energy_per_kT = 0.5 * (normal + lateral)
assert abs(energy_per_kT - 2) < 1e-8
e_hot, e_cold = 0.0, 0.0
for bounce in range(200):
    e_hot = (1 - accom) * e_cold + accom * energy_per_kT * k_B * 301.0
    e_cold = (1 - accom) * e_hot + accom * energy_per_kT * k_B * 300.0
g_kinetic = num_flux * (e_hot - e_cold)
# the two streams differ by a small fraction of their size: rounding ~1e-12
assert abs(g_kinetic / gas_g(p_right) - 1) < 1e-7


# ---------- geometric formulas for the device ----------
def link(p, T, alpha=accom, em=emis):
    return gas_g(p, alpha) + 4 * em * sigma * T**3


def line_heat(alpha=accom, em=emis):
    th = np.arange(512) * TWO_PI / 512
    p, T = p_mean + p_amp * np.cos(th), T_mean + T_amp * np.sin(th)
    left, right = link(p, T, alpha, em), link(p_right, T, alpha, em)
    return np.mean(left / (left + right) * capacity(T)
                   * T_amp * np.cos(th)) * TWO_PI


def curvature(p, T):
    left, right = link(p, T), link(p_right, T)
    return capacity(T) * gas_g(1.0) * right / (left + right)**2


x, w = np.polynomial.legendre.leggauss(40)
r, wr = (x + 1) / 2, w / 2
ang = np.arange(256) * TWO_PI / 256
R, A = np.meshgrid(r, ang, indexing="ij")
F = curvature(p_mean + p_amp * R * np.cos(A), T_mean + T_amp * R * np.sin(A))
Q_area = p_amp * T_amp * np.sum(wr * r * F.mean(axis=1)) * TWO_PI
Q_line = line_heat()
assert abs(Q_area / Q_line - 1) < 1e-8


# ---------- full nonlinear time integration of the device ----------
def simulate(f, sign, pm=p_mean, pa=p_amp, bias=0.0):
    omega = TWO_PI * f

    def rhs(th, y):
        c, s = np.cos(th), sign * np.sin(th)
        Tb = T_mean + T_amp * s
        TL, TR = Tb + bias * c / 2, Tb - bias * c / 2
        T = y[0]
        qL = gas_g(pm + pa * c) * (TL - T) + emis * sigma * (TL**4 - T**4)
        qR = gas_g(p_right) * (TR - T) + emis * sigma * (TR**4 - T**4)
        return [(qL + qR) / capacity(T) / omega, qL / omega, qR / omega]

    t = np.linspace(TWO_PI, 2 * TWO_PI, 201)
    sol = solve_ivp(rhs, (0, 2 * TWO_PI), [T_mean, 0, 0], method="LSODA",
                    t_eval=t, rtol=1e-10, atol=1e-10, max_step=0.2)
    assert sol.success
    lag = np.max(np.abs(sol.y[0] - T_mean - sign * T_amp * np.sin(t)))
    return sol.y[1, -1] - sol.y[1, 0], sol.y[2, -1] - sol.y[2, 0], lag


Q_fwd, QR_fwd, lag_max = simulate(freq, 1)
Q_rev = simulate(freq, -1)[0]
Q_odd, Q_even = (Q_fwd - Q_rev) / 2, (Q_fwd + Q_rev) / 2
Q_half = (simulate(freq / 2, 1)[0] - simulate(freq / 2, -1)[0]) / 2
order_ratio = (Q_odd - Q_line) / (Q_half - Q_line)
assert abs(Q_fwd + QR_fwd) < 1e-4 * Q_line      # nothing kept by the disc
assert abs(Q_odd / Q_line - 1) < 0.02           # finite-speed correction
assert 3.5 < order_ratio < 4.5                  # second order in frequency
assert abs(Q_even) < 0.01 * Q_line
Q_flat = simulate(freq, 1, pm=0.8, pa=0.0)[0]   # loop without area
assert abs(Q_flat) < 0.01 * Q_line

# ---------- bias that vanishes only on average ----------
th = np.arange(512) * TWO_PI / 512
GL = link(p_mean + p_amp * np.cos(th), T_mean + T_amp * np.sin(th))
GR = link(p_right, T_mean + T_amp * np.sin(th))
series = GL * GR / (GL + GR)
bias_static = Q_line * freq / series.mean()
bias_cyclic = Q_line * freq / np.mean(series * np.cos(th))
Qb_fwd = simulate(freq, 1, bias=bias_cyclic)[0]
Qb_rev = simulate(freq, -1, bias=bias_cyclic)[0]
Qb_even = (Qb_fwd + Qb_rev) / 2
# the remaining difference is the second-order speed correction
assert abs(Qb_even / Q_line - 1) < 0.02

# ---------- general theorem on a nonlinear three-node network ----------
net_c, net_k = np.array([1.0, 2.0, 1.5]), np.array([0.6, 0.4])
net_R = np.array([0.0, 0.3, 0.8])


def net_flow(T, Tb, a):
    gL = np.array([a, 0.1, 0.0])
    flow = (gL + net_R) * (Tb - T)
    inner = net_k * (T[:-1]**2 - T[1:]**2) / 2
    flow[:-1] -= inner
    flow[1:] += inner
    return flow, gL @ (Tb - T)


def net_phi(Tb, a):
    gL = np.array([a, 0.1, 0.0])
    K = np.diag(gL + net_R)
    for i in range(2):
        K[i:i + 2, i:i + 2] += Tb * net_k[i] * np.array([[1, -1], [-1, 1]])
    return np.linalg.solve(K, gL)


phi_formula, phi_direct = net_phi(1.0, 1.3), []
for i in range(3):
    src = np.zeros(3)
    src[i] = 1e-4
    st = root(lambda T: net_flow(T, 1.0, 1.3)[0] + src, np.ones(3), tol=1e-13)
    phi_direct.append(-net_flow(st.x, 1.0, 1.3)[1] / 1e-4)
# the finite heat input shifts conductances by about 1e-4
assert np.max(np.abs(phi_formula - phi_direct)) < 1e-3


def net_cycle(omega, sign):
    def rhs(t, y):
        Tb, a = 1 + 0.1 * sign * np.sin(t), 1 + 0.7 * np.cos(t)
        flow, JL = net_flow(y[:3], Tb, a)
        return np.append(flow / (net_c * y[:3]), JL) / omega
    sol = solve_ivp(rhs, (0, 2 * TWO_PI), [1, 1, 1, 0], method="LSODA",
                    t_eval=[TWO_PI, 2 * TWO_PI], rtol=1e-10, atol=1e-12,
                    max_step=0.2)
    assert sol.success
    return sol.y[3, 1] - sol.y[3, 0]


net_sim = (net_cycle(0.005, 1) - net_cycle(0.005, -1)) / 2
net_geo = 0.0
for t in np.arange(128) * TWO_PI / 128:
    Tb, a = 1 + 0.1 * np.sin(t), 1 + 0.7 * np.cos(t)
    net_geo += net_phi(Tb, a) @ (net_c * Tb) * 0.1 * np.cos(t) * TWO_PI / 128
assert abs(net_sim / net_geo - 1) < 3e-3        # second-order speed term

# ---------- size of neglected effects ----------
area = np.pi * radius**2
p_top = p_mean + p_amp
C0, G0 = capacity(T_mean), link(p_mean, T_mean) + link(p_right, T_mean)
mfp = k_B * T_gas / (np.sqrt(2) * np.pi * d_He**2 * p_top * sc.torr)
collision = 1 - 1 / (1 + gas_g(p_top) * gap / k_He)
biot = gas_g(p_top) * thick / k_Ge
fin = np.sqrt(G0 / (nit_k * nit_t))
rim = nit_k * nit_t * fin / np.sinh(fin * ring) * TWO_PI * radius / (G0 * area)
gas_energy = 2.5 * 2 * p_amp * sc.torr * gap
fill = radius**2 / (np.sqrt(8 * k_B * T_gas / (np.pi * m_He)) * gap)
bend = p_amp * sc.torr * (radius + ring)**2 / (4 * nit_stress * nit_t)
phi_ends = [link(p, T_mean) / (link(p, T_mean) + link(p_right, T_mean))
            for p in (p_mean - p_amp, p_top)]


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}")


print(f"plates: mean {T_mean} K, amplitude {T_amp} K, {freq} Hz")
print(f"left pressure: mean {p_mean}, amplitude {p_amp} Torr")
print(f"right pressure: {p_right} Torr; gas reservoir {T_gas} K")
print(f"gap {gap*1e6:.0f} um, Ge {thick*1e6:.0f} um, radius {radius*1e3:.0f} mm")
print(f"accommodation {accom}, effective emissivity {emis} (rough)")
print(f"Ge: Debye {debye_T} K, lattice {lattice*1e9:.3f} nm (rough)")
print(f"Ge conductivity {k_Ge}, He conductivity {k_He} W/m/K (rough)")
print(f"nitride {nit_t*1e9:.0f} nm, {nit_k} W/m/K, ring {ring*1e6:.0f} um")
print(f"nitride stress {nit_stress/1e9:.1f} GPa, {nit_c/1e6:.1f} J/cm3/K (rough)")
print(f"He collision diameter {d_He*1e9:.2f} nm (rough)")
show("Ge heat capacity at mean T", debye_capacity(T_mean) / 1e6, "J/cm3/K")
show("areal heat capacity C", C0, "J/m2/K")
show("gas conductance per Torr", gas_g(1.0), "W/m2/K/Torr")
show("radiative conductance per side", 4 * emis * sigma * T_mean**3, "W/m2/K")
show("total conductance at mean pressure", G0, "W/m2/K")
show("relaxation time at mean pressure", C0 / G0 * 1e3, "ms")
show("angular frequency x relaxation time", TWO_PI * freq * C0 / G0, "(none)")
show("phi at lowest left pressure", phi_ends[0], "(none)")
show("phi at highest left pressure", phi_ends[1], "(none)")
show("curvature at loop centre", curvature(p_mean, T_mean), "J/m2/K/Torr")
show("pumped heat, line integral", Q_line, "J/m2", ".6f")
show("pumped heat, curvature integral", Q_area, "J/m2", ".6f")
show("time integration, forward", Q_fwd, "J/m2", ".5f")
show("time integration, reversed", Q_rev, "J/m2", ".5f")
show("reversal-odd part", Q_odd, "J/m2", ".5f")
show("reversal-even part", Q_even, "J/m2", ".5f")
show("reversal-odd part at half frequency", Q_half, "J/m2", ".5f")
show("speed-error ratio on halving frequency", order_ratio, "(none)")
show("largest disc-to-plate difference", lag_max, "K")
show("heat with left pressure held at 0.8 Torr", Q_flat, "J/m2", ".2e")
show("upper bound, energy swing of disc", energy_swing, "J/m2")
show("mean pumped power density", Q_line * freq, "W/m2")
show("mean pumped power of disc", Q_line * freq * area * 1e6, "uW")
show("static bias that matches the pump", bias_static, "K")
show("in-phase bias amplitude that matches it", bias_cyclic, "K")
show("even part with that in-phase bias", Qb_even, "J/m2")
print("network phi, formula:", np.round(phi_formula, 4))
print("network phi, injected heat:", np.round(phi_direct, 4))
print(f"network heat: formula {net_geo:.6f}, time {net_sim:.6f} (no unit)")
show("mean free path / gap at top pressure", mfp / gap, "(none)")
show("conductance lost to gas collisions, rough estimate", 100 * collision, "%")
show("Biot number across disc", biot, "(none)", ".2e")
show("nitride share relative to C", 100 * nit_c * nit_t / C0, "%")
show("disc-to-frame link / total, gas over ring", 100 * rim, "%")
show("gas energy moved by pressure swing", gas_energy, "J/m2", ".2e")
show("gap filling time, estimate", fill * 1e3, "ms", ".2g")
show("membrane deflection, estimate", bend * 1e6, "um", ".2g")
show("slow-limit heat, accommodation 0.3 in both gaps", line_heat(alpha=0.3), "J/m2")
show("slow-limit heat if emissivity is 1", line_heat(em=1.0), "J/m2")
print("checks complete")
```

Output:

```
plates: mean 300.0 K, amplitude 10.0 K, 0.1 Hz
left pressure: mean 0.5, amplitude 0.4 Torr
right pressure: 0.5 Torr; gas reservoir 300.0 K
gap 10 um, Ge 5 um, radius 2 mm
accommodation 0.5, effective emissivity 0.1 (rough)
Ge: Debye 370.0 K, lattice 0.566 nm (rough)
Ge conductivity 60.0, He conductivity 0.15 W/m/K (rough)
nitride 100 nm, 3.0 W/m/K, ring 200 um
nitride stress 1.0 GPa, 2.0 J/cm3/K (rough)
He collision diameter 0.22 nm (rough)
Ge heat capacity at mean T: 1.696 J/cm3/K
areal heat capacity C: 8.478 J/m2/K
gas conductance per Torr: 93.31 W/m2/K/Torr
radiative conductance per side: 0.6124 W/m2/K
total conductance at mean pressure: 94.53 W/m2/K
relaxation time at mean pressure: 89.69 ms
angular frequency x relaxation time: 0.05635 (none)
phi at lowest left pressure: 0.1738 (none)
phi at highest left pressure: 0.6415 (none)
curvature at loop centre: 4.184 J/m2/K/Torr
pumped heat, line integral: 59.649376 J/m2
pumped heat, curvature integral: 59.649376 J/m2
time integration, forward: 59.34790 J/m2
time integration, reversed: -59.33112 J/m2
reversal-odd part: 59.33951 J/m2
reversal-even part: 0.00839 J/m2
reversal-odd part at half frequency: 59.57116 J/m2
speed-error ratio on halving frequency: 3.962 (none)
largest disc-to-plate difference: 0.9251 K
heat with left pressure held at 0.8 Torr: -6.60e-04 J/m2
upper bound, energy swing of disc: 169.6 J/m2
mean pumped power density: 5.965 W/m2
mean pumped power of disc: 74.96 uW
static bias that matches the pump: 0.2769 K
in-phase bias amplitude that matches it: 1.127 K
even part with that in-phase bias: 59.56 J/m2
network phi, formula: [0.8339 0.4739 0.158 ]
network phi, injected heat: [0.8339 0.4739 0.158 ]
network heat: formula 0.095332, time 0.095312 (no unit)
mean free path / gap at top pressure: 16.05 (none)
conductance lost to gas collisions, rough estimate: 0.5567 %
Biot number across disc: 7.00e-06 (none)
nitride share relative to C: 2.359 %
disc-to-frame link / total, gas over ring: 0.3238 %
gas energy moved by pressure swing: 2.67e-03 J/m2
gap filling time, estimate: 0.32 ms
membrane deflection, estimate: 0.65 um
slow-limit heat, accommodation 0.3 in both gaps: 58.79 J/m2
slow-limit heat if emissivity is 1: 52.02 J/m2
checks complete
```
